# Jamming of random adsorption with nearest-neighbour exclusion on the Bethe lattice: a program that tests the result

```python
"""Random sequential adsorption with nearest-neighbour exclusion, Bethe lattice.

Result under test: an infinite tree with z neighbours per site jams at
    theta_J = [1 - (z-1)**(-2/(z-2))] / 2      (z = 2: [1 - exp(-2)] / 2).
Symbols: k attempt rate per site, t time, s = 1 - exp(-k t),
q(s) probability that the top site of a branch is empty while its parent is
kept empty, theta(s) occupied fraction of sites.
"Random regular graph": every site has z random partners; it is locally a tree.
"""
from fractions import Fraction
from functools import lru_cache
from math import factorial
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(20240611)


def branch_empty(z, s):
    return np.exp(-s) if z == 2 else (1 + (z - 2) * s) ** (-1 / (z - 2))


def coverage(z, s):
    return (1 - branch_empty(z, s) ** 2) / 2


def jammed(z):
    return (1 - (z - 1) ** (-2 / (z - 2))) / 2


def finite_tree(z, depth):
    """Neighbour lists of a tree with all sites up to distance depth."""
    neighbours, shell = [[]], [0]
    for level in range(depth):
        new_shell = []
        for parent in shell:
            for _ in range(z if level == 0 else z - 1):
                child = len(neighbours)
                neighbours.append([parent])
                neighbours[parent].append(child)
                new_shell.append(child)
        shell = new_shell
    return neighbours


def centre_by_sequences(z, depth):
    """Exact probability that the centre is filled: average over sequences
    in which each step fills one of the available sites at random."""
    neighbours = finite_tree(z, depth)
    removed = [sum(1 << n for n in near) | (1 << site)
               for site, near in enumerate(neighbours)]

    @lru_cache(maxsize=None)
    def filled(available):
        total, count = Fraction(0), 0
        for site in range(len(neighbours)):
            if available >> site & 1:
                count += 1
                if site == 0:
                    total += 1
                else:
                    rest = available & ~removed[site]
                    if rest & 1:
                        total += filled(rest)
        return total / count

    return filled((1 << len(neighbours)) - 1)


def centre_by_branches(z, depth):
    """Same probability from the branch equation, in exact polynomials."""
    x = sp.Symbol("x")
    one = sp.Poly(1, x, domain="QQ")
    empty = one
    for _ in range(depth):
        empty = one - (empty ** (z - 1)).integrate(x)
    value = (empty ** z).integrate(x).eval(1)
    return Fraction(int(value.p), int(value.q))


def random_regular(size, z):
    ends = rng.permutation(np.repeat(np.arange(size), z))
    first, second = ends[0::2], ends[1::2]
    source = np.concatenate([first, second])
    target = np.concatenate([second, first])
    return target[np.argsort(source, kind="stable")].reshape(size, z)


def deposit(neighbours, attempts, occupied, closed):
    """Carry out attempts in order; closed marks filled or blocked sites."""
    for site in attempts.tolist():
        if not closed[site]:
            occupied[site] = 1
            closed[site] = 1
            for near in neighbours[site]:
                closed[near] = 1


def jam(neighbours, initially_closed=None):
    size = len(neighbours)
    occupied = bytearray(size)
    closed = bytearray(size)
    if initially_closed is not None:
        for site in initially_closed.tolist():
            closed[site] = 1
    deposit(neighbours, rng.permutation(size), occupied, closed)
    return np.frombuffer(occupied, dtype=np.uint8).astype(float)


def periodic_lattice(kind, length):
    i, j = np.meshgrid(np.arange(length), np.arange(length), indexing="ij")
    square = [(1, 0), (-1, 0), (0, 1), (0, -1)]
    shifts = {"square": square,
              "triangular": square + [(1, -1), (-1, 1)],
              "square, 8 blocked": square + [(1, 1), (1, -1), (-1, 1), (-1, -1)],
              "honeycomb": [(0, 1), (0, -1)]}[kind]
    columns = [((i + di) % length) * length + (j + dj) % length
               for di, dj in shifts]
    if kind == "honeycomb":
        step = np.where((i + j) % 2 == 0, 1, -1)
        columns.append(((i + step) % length) * length + j)
    return np.stack([c.ravel() for c in columns], axis=1)


# Example inputs: rough typical values for trimethylaluminium on an oxide
z_example = 4
spacing = 0.35            # nm, square array of adsorption sites
footprint = 0.40          # nm, assumed diameter of the adsorbed species; Al with two methyls is larger
temperature = 473.0       # K
pressure_torr = 0.1       # Torr
sticking = 1e-3           # reaction probability on an open site
pulse = 0.1               # s
cycle_time = 5.0          # s
attempt_frequency = 1e13  # 1/s, total over all hop directions
film_density = 3.0        # g/cm3
molar_mass_oxide = 101.96      # g/mol, Al2O3
molar_mass_precursor = 72.09   # g/mol, Al(CH3)3
live_fraction = 0.9
assert spacing < footprint < np.sqrt(2) * spacing

mass = molar_mass_precursor * 1e-3 / const.N_A
thermal = const.k * temperature
flux = pressure_torr * const.torr / np.sqrt(2 * np.pi * mass * thermal)
flux_nm = flux * 1e-18
rate = sticking * flux_nm * spacing ** 2
s_pulse = 1 - np.exp(-rate * pulse)

# Branch factorization against exact averages over deposition sequences
print("Centre of small trees, exact probability of being filled")
for z, depth in [(3, 1), (3, 2), (3, 3), (4, 2)]:
    exact = centre_by_sequences(z, depth)
    assert exact == centre_by_branches(z, depth)
    print(f"  z={z}, radius {depth}: {exact} = {float(exact):.6f}")

# Finite trees converge to the formula within the influence bound
print("Centre of tree, z=3: radius, probability, error, bound")
for depth in range(1, 7):
    value = float(centre_by_branches(3, depth))
    error = abs(value - jammed(3))
    bound = 3 * 2 ** depth / factorial(depth + 2)
    assert error <= bound
    if depth % 2 == 0:
        print(f"  {depth}  {value:.6f}  {error:.1e}  {bound:.1e}")
assert error < 1e-3

# Closed form against numerical integration of the two rate equations
for z in range(2, 13):
    run = solve_ivp(lambda s, y: [-y[0] ** (z - 1), y[0] ** z], (0, 1),
                    [1.0, 0.0], rtol=1e-10, atol=1e-12)
    target = (1 - np.exp(-2)) / 2 if z == 2 else jammed(z)
    assert abs(run.y[1, -1] - target) < 1e-8
    assert abs(run.y[0, -1] - branch_empty(z, 1.0)) < 1e-8

# Kinetics and jamming with repeated random attempts; the statistical
# error of a fraction is below 0.0013 for this number of sites
size = 160000
print("Random regular graphs: simulated / formula")
for z in (3, 4, 6):
    graph = random_regular(size, z).tolist()
    for kt in (1.0, rate * pulse):
        occupied, closed = bytearray(size), bytearray(size)
        attempts = rng.integers(0, size, rng.poisson(size * kt))
        deposit(graph, attempts, occupied, closed)
        s = 1 - np.exp(-kt)
        theta_now = sum(occupied) / size
        open_now = 1 - sum(closed) / size
        open_formula = (1 - s) * branch_empty(z, s) ** z
        assert abs(theta_now - coverage(z, s)) < 0.004
        assert abs(open_now - open_formula) < 0.004
        if kt == 1.0:
            print(f"  z={z}, kt=1: coverage {theta_now:.4f} / "
                  f"{coverage(z, s):.4f}, open {open_now:.4f} / "
                  f"{open_formula:.4f}")
    deposit(graph, rng.permutation(size), occupied, closed)
    theta_end = sum(occupied) / size
    assert abs(theta_end - jammed(z)) < 0.004
    print(f"  z={z}, jammed: {theta_end:.4f} / {jammed(z):.4f}")
    if z == z_example:
        dead = np.flatnonzero(rng.random(size) > live_fraction)
        diluted = jam(graph, dead).mean()
        assert abs(diluted - coverage(z, live_fraction)) < 0.004
        print(f"  z={z}, {live_fraction:.0%} live sites: {diluted:.4f} / "
              f"{coverage(z, live_fraction):.4f}")

sites = np.arange(size)
ring = np.stack([(sites - 1) % size, (sites + 1) % size], axis=1).tolist()
ring_theta = jam(ring).mean()
assert abs(ring_theta - coverage(2, 1.0)) < 0.004
print(f"  ring, z=2, jammed: {ring_theta:.4f} / {coverage(2, 1.0):.4f}")

cayley = jam(finite_tree(3, 14)).mean()
assert cayley > jammed(3) + 0.02
print(f"Whole finite Cayley tree, z=3, radius 14, one run: {cayley:.4f}")

# Lattices with loops, jammed coverage and its standard error
length, repeats = 400, 5
lattice_theta = {}
print("Periodic lattices: jammed coverage, standard error, tree value")
for kind, z in [("honeycomb", 3), ("square", 4), ("triangular", 6),
                ("square, 8 blocked", 8)]:
    near = periodic_lattice(kind, length).tolist()
    runs = [jam(near).mean() for _ in range(repeats)]
    lattice_theta[kind] = np.mean(runs)
    spread = np.std(runs, ddof=1) / np.sqrt(repeats)
    print(f"  {kind}: {lattice_theta[kind]:.4f}, {spread:.4f}, "
          f"{jammed(z):.4f}")

# Correlation between the neighbours of sites that are kept empty; the
# standard error of the sampled probabilities is below 0.004
print("Neighbours of a site kept empty: all empty / product of singles")
axis = np.arange(0, length, 8)
held = (axis[:, None] * length + axis[None, :]).ravel()
for kind, sign in [("square", 1), ("triangular", -1)]:
    table = periodic_lattice(kind, length)
    near = table.tolist()
    around = np.concatenate([jam(near, held)[table[held]]
                             for _ in range(repeats)])
    together = np.mean(around.sum(axis=1) == 0)
    product = (1 - around.mean()) ** table.shape[1]
    assert sign * (together - product) > 0.01
    assert sign * (lattice_theta[kind] - jammed(table.shape[1])) > 0.01
    print(f"  {kind}: {together:.3f} / {product:.3f}")

# Worked example
site_density = 1 / spacing ** 2
metal_density = 2 * film_density * const.N_A / molar_mass_oxide * 1e-21


def growth(theta):
    return theta * site_density / metal_density


theta_j = jammed(z_example)
theta_pulse = coverage(z_example, s_pulse)
q_99 = np.sqrt(1 - 2 * 0.99 * theta_j)
s_99 = (q_99 ** (-(z_example - 2)) - 1) / (z_example - 2)
time_99 = -np.log(1 - s_99) / rate
assert abs(coverage(z_example, 1 - np.exp(-rate * time_99))
           - 0.99 * theta_j) < 1e-10
barrier = thermal / const.e * np.log(attempt_frequency * cycle_time / 0.01)

print(f"Inputs: spacing {spacing} nm, footprint {footprint} nm, "
      f"second neighbour {np.sqrt(2) * spacing:.3f} nm")
print(f"  T {temperature:.0f} K, pressure {pressure_torr} Torr, "
      f"sticking {sticking:.0e}, pulse {pulse} s")
print(f"  film density {film_density} g/cm3, molar masses "
      f"{molar_mass_oxide} and {molar_mass_precursor} g/mol")
print(f"  attempt frequency {attempt_frequency:.0e} 1/s, "
      f"cycle {cycle_time} s")
print(f"Site density: {site_density:.2f} per nm2")
print(f"Al density in film: {metal_density:.1f} per nm3")
print(f"Jammed coverage, tree with z=4: {theta_j:.4f}")
print(f"Jammed Al density: {theta_j * site_density:.2f} per nm2")
print(f"Growth per cycle, jammed: {growth(theta_j):.4f} nm")
print(f"Flux: {flux_nm:.3e} per nm2 per s")
print(f"Attempt rate k: {rate:.2f} 1/s; kt {rate * pulse:.3f}; "
      f"s {s_pulse:.4f}")
print(f"After pulse, tree kinetics: coverage {theta_pulse:.4f}, "
      f"growth {growth(theta_pulse):.4f} nm")
print(f"Time to 99% of jamming, tree kinetics: {time_99:.3f} s")
print("Growth per cycle with a neglected effect included")
print(f"  square-lattice loops: {growth(lattice_theta['square']):.4f} nm")
print(f"  second neighbours blocked: "
      f"{growth(lattice_theta['square, 8 blocked']):.4f} nm")
print(f"  {live_fraction:.0%} live sites, tree value: "
      f"{growth(coverage(z_example, live_fraction)):.4f} nm")
print(f"  full ordering at the assumed footprint, coverage 1/2: {growth(0.5):.4f} nm")
print(f"Barrier for 1% hopping or desorption per cycle: {barrier:.2f} eV")
print("checks complete")
```

Running it gives:

```
Centre of small trees, exact probability of being filled
  z=3, radius 1: 1/4 = 0.250000
  z=3, radius 2: 31/70 = 0.442857
  z=3, radius 3: 2949403/8216208 = 0.358974
  z=4, radius 2: 473/1105 = 0.428054
Centre of tree, z=3: radius, probability, error, bound
  2  0.442857  6.8e-02  5.0e-01
  4  0.378950  4.0e-03  6.7e-02
  6  0.375134  1.3e-04  4.8e-03
Random regular graphs: simulated / formula
  z=3, kt=1: coverage 0.3125 / 0.3123, open 0.0850 / 0.0846
  z=3, jammed: 0.3750 / 0.3750
  z=4, kt=1: coverage 0.2790 / 0.2792, open 0.0721 / 0.0718
  z=4, jammed: 0.3332 / 0.3333
  z=4, 90% live sites: 0.3219 / 0.3214
  z=6, kt=1: coverage 0.2339 / 0.2338, open 0.0562 / 0.0555
  z=6, jammed: 0.2766 / 0.2764
  ring, z=2, jammed: 0.4322 / 0.4323
Whole finite Cayley tree, z=3, radius 14, one run: 0.5334
Periodic lattices: jammed coverage, standard error, tree value
  honeycomb: 0.3792, 0.0002, 0.3750
  square: 0.3639, 0.0003, 0.3333
  triangular: 0.2312, 0.0001, 0.2764
  square, 8 blocked: 0.1868, 0.0001, 0.2386
Neighbours of a site kept empty: all empty / product of singles
  square: 0.170 / 0.091
  triangular: 0.050 / 0.140
Inputs: spacing 0.35 nm, footprint 0.4 nm, second neighbour 0.495 nm
  T 473 K, pressure 0.1 Torr, sticking 1e-03, pulse 0.1 s
  film density 3.0 g/cm3, molar masses 101.96 and 72.09 g/mol
  attempt frequency 1e+13 1/s, cycle 5.0 s
Site density: 8.16 per nm2
Al density in film: 35.4 per nm3
Jammed coverage, tree with z=4: 0.3333
Jammed Al density: 2.72 per nm2
Growth per cycle, jammed: 0.0768 nm
Flux: 1.902e+05 per nm2 per s
Attempt rate k: 23.30 1/s; kt 2.330; s 0.9027
After pulse, tree kinetics: coverage 0.3218, growth 0.0741 nm
Time to 99% of jamming, tree kinetics: 0.151 s
Growth per cycle with a neglected effect included
  square-lattice loops: 0.0838 nm
  second neighbours blocked: 0.0430 nm
  90% live sites, tree value: 0.0740 nm
  full ordering at the assumed footprint, coverage 1/2: 0.1152 nm
Barrier for 1% hopping or desorption per cycle: 1.47 eV
checks complete
```
